# Length Dependence of Thermopower in Off-Resonant Molecular Tunnelling, part 1

(Sections cited here and not found follow in the second part.)

## First derivation: from the decay of the transmission

The sign of the thermopower measured on one molecule is tempting evidence for the type of tunnelling: positive for tunnelling with the help of occupied levels (hole tunnelling), negative for tunnelling with the help of empty levels (electron tunnelling). The inference can fail. In a model chain treated below, orbitals at the contacts make the thermopower about $-21\ \mu$V/K for two repeat units and $+27\ \mu$V/K for fourteen, although the tunnelling through the repeat units is of the hole type in both. A single value mixes what the contacts do with what the molecular backbone does. The growth of the thermopower with length separates the two, provided one knows what that growth measures.

### The statement and its conventions

Let a molecule consist of $N$ identical repeat units between a hot and a cold electrode. Electrons cross it elastically and coherently, in a mean-field description, with transmission $\tau_N(E)$. The Fermi energy $E_F$ lies in the gap between the occupied and the empty levels, and its position relative to these levels does not depend on $N$. If one evanescent state dominates the tunnelling, then for sufficiently large $N$

$$\tau_N(E)=A(E)\,e^{-\beta(E)N}. \tag{1}$$

Here $\beta$ is the decay constant of the transmission per repeat unit, and $A$ contains the contacts. The result to be derived, at leading order in temperature, is

$$S_N=S_c+N\,c_T\,\beta'(E_F),\qquad c_T=\frac{\pi^2k_B^2T}{3e}, \tag{2}$$

where $S_c=-c_T\,A'(E_F)/A(E_F)$, a prime on a function of energy means $d/dE$, and $e>0$, so that an electron has charge $-e$.

The thermopower is defined at zero current by $S=-(V_h-V_c)/(T_h-T_c)$, with $h$ for hot and $c$ for cold. A voltmeter responds to the electrochemical potentials, $\mu_h-\mu_c=-e(V_h-V_c)$. Therefore

$$S=\frac{\mu_h-\mu_c}{e\,(T_h-T_c)}. \tag{3}$$

### Zero current in linear response

The net particle flow from hot to cold is

$$J=\frac{2}{h}\int\tau_N(E)\,[f_h(E)-f_c(E)]\,dE,\qquad f=\frac{1}{e^{(E-\mu)/k_BT}+1}.$$

The factor 2 counts spin, and the $h$ in $2/h$ is Planck's constant. Since $f$ depends on $E$, $\mu$ and $T$ through $(E-\mu)/k_BT$ alone,

$$\frac{\partial f}{\partial\mu}=-f',\qquad \frac{\partial f}{\partial T}=-f'\,\frac{E-\mu}{T}.$$

For small differences $\delta\mu=\mu_h-\mu_c$ and $\Delta T=T_h-T_c$, the condition $J=0$ becomes

$$L_0\,\delta\mu+\frac{L_1}{T}\,\Delta T=0,\qquad L_n=\int(E-E_F)^n\,\tau_N(E)\,(-f')\,dE.$$

Solving for $\delta\mu$ and using equation (3) gives

$$S=-\frac{1}{eT}\,\frac{L_1}{L_0}. \tag{4}$$

The ratio $L_1/L_0$ is the average energy, measured from $E_F$, of the electrons that carry the current. If this average is negative, $S$ is positive.

### Expansion in temperature

The function $-f'$ is even about $E_F$ and has unit area. Its even moments follow from a series. With $x=(E-E_F)/k_BT$ and $p=2$ or 4,

$$\int_{-\infty}^{\infty}\frac{x^p e^{x}}{(e^x+1)^2}dx=2\int_0^\infty x^p\sum_{n\ge1}(-1)^{n+1}n\,e^{-nx}dx=2\,p!\sum_{n\ge1}\frac{(-1)^{n+1}}{n^p}.$$

The sums are $\pi^2/12$ and $7\pi^4/720$, so the second and fourth moments in energy are

$$m_2=\frac{\pi^2}{3}(k_BT)^2,\qquad m_4=\frac{7\pi^4}{15}(k_BT)^4.$$

Write $\tau_N=e^{\varphi}$ and $\epsilon=E-E_F$. Differentiating the exponential three times gives

$$\frac{\tau_N(E_F+\epsilon)}{\tau_N(E_F)}=1+\varphi'\epsilon+\frac{\varphi'^2+\varphi''}{2}\epsilon^2+\frac{\varphi'^3+3\varphi'\varphi''+\varphi'''}{6}\epsilon^3+\dots$$

Odd powers drop out of $L_0$, and even powers drop out of the expansion in $L_1$, which has one more factor $\epsilon$. Hence

$$\frac{L_1}{L_0}=\frac{m_2\varphi'+\frac{m_4}{6}(\varphi'^3+3\varphi'\varphi''+\varphi''')+\dots}{1+\frac{m_2}{2}(\varphi'^2+\varphi'')+\dots}.$$

The leading term is $m_2\varphi'$, which gives

$$S=-c_T\,\varphi'(E_F). \tag{5}$$

For the next term, take $m_2\varphi'$ out as a factor and expand the denominator. The two coefficients needed are $m_4/(6m_2)=7\pi^2(k_BT)^2/30$ and $m_2/2=5\pi^2(k_BT)^2/30$. The coefficient of $\varphi'^2$ is then $(7-5)/30$, and that of $\varphi''$ is $(21-5)/30$. Relative to equation (5), the thermopower changes by the fraction

$$r_T=\pi^2(k_BT)^2\left[\frac{\varphi'^2}{15}+\frac{8\varphi''}{15}+\frac{7\varphi'''}{30\,\varphi'}\right],\qquad \varphi'\neq0. \tag{6}$$

Now insert equation (1), for which $\varphi=\ln A-\beta N$ and $\varphi'=A'/A-\beta'N$. Equation (5) becomes

$$S_N=-c_T\frac{A'}{A}+c_T\,\beta'N,$$

which is equation (2). The minus sign of the thermopower and the minus sign in the exponent combine into a positive coefficient of $\beta'$.

The sign has a direct reading. Take the simple case in which $\beta$ has a single maximum in the gap: tunnelling decays slowly near a band edge and faster deeper in the gap. If $E_F$ lies between the occupied edge and the maximum of $\beta$, raising the energy makes the decay faster. Then $\beta'>0$, each added unit favours the electrons below $E_F$ over those above it, and the slope is positive: this is hole tunnelling. Beyond the maximum, $\beta'<0$ and the slope is negative: this is electron tunnelling. These statements concern the slope; $S_c$ can have either sign.

The fixed level alignment matters as well. If $E_F$ moves relative to the levels as the molecule grows, both terms in equation (2) are evaluated at a different energy for each $N$, and the points need not lie on a line.

### A chain for which the exponential law can be proved

Equation (1) has so far been assumed. Take a chain with two sites per repeat unit, all site energies zero, hopping $t_1$ inside a unit and $t_2$ between units, with $t_1>t_2>0$. Each end site is coupled to an electrode with an energy-independent self-energy $-i\Gamma/2$. The Green function is the inverse of $E-H+i\Gamma/2$, where the last term acts on the two end sites alone, and $\tau_N=\Gamma^2|G_{1,2N}|^2$.

Removing the last row and the first column of this tridiagonal matrix leaves a triangular one, with the negative hoppings on its diagonal. The $2N-1$ minus signs cancel against the cofactor sign $(-1)^{2N+1}$, so

$$G_{1,2N}=\frac{t_1^N t_2^{N-1}}{D_N}. \tag{7}$$

The determinant $D_N$ is linear in each of the two end elements. Let $P_N$, $Q_N$ and $R_N$ be the determinants of $E-H$ for the isolated chain with no, one and both end sites removed. Removing either end gives the same $Q_N$ by mirror symmetry, so

$$D_N=P_N+i\Gamma Q_N-\tfrac14\Gamma^2R_N .$$

Expansion along the last site gives

$$P_N=EQ_N-t_1^2P_{N-1},\qquad Q_N=EP_{N-1}-t_2^2Q_{N-1},$$

with $P_0=1$ and $Q_0=0$. Write the first relation for $N+1$, insert $Q_{N+1}$ from the second, and replace $EQ_N$ by $P_N+t_1^2P_{N-1}$:

$$P_{N+1}=(E^2-t_1^2-t_2^2)P_N-t_1^2t_2^2P_{N-1}.$$

For $|E|<t_1-t_2$ one has $t_1^2+t_2^2-E^2>2t_1t_2$, so a real $\kappa>0$ exists with

$$\cosh\kappa=\frac{t_1^2+t_2^2-E^2}{2t_1t_2}. \tag{8}$$

Setting $P_N=(-t_1t_2)^Np_N$ turns the recursion into $p_{N+1}=2\cosh\kappa\,p_N-p_{N-1}$. It is solved by $U_N=\sinh[(N+1)\kappa]/\sinh\kappa$, for which $U_{-1}=0$ and $U_0=1$. The starting values are $p_0=1$ and, from $P_1=E^2-t_1^2$, $p_1=2\cosh\kappa-t_2/t_1$. Hence

$$p_N=U_N-\frac{t_2}{t_1}U_{N-1}.$$

The relation $EQ_N=P_N+t_1^2P_{N-1}$ then gives

$$EQ_N=(-t_1t_2)^N\left[U_N+U_{N-2}-\frac{t_1^2+t_2^2}{t_1t_2}U_{N-1}\right].$$

Since $U_N+U_{N-2}=2\cosh\kappa\,U_{N-1}$, the bracket is $-E^2U_{N-1}/(t_1t_2)$, and $Q_N=(-t_1t_2)^N[-EU_{N-1}/(t_1t_2)]$. With both ends removed, $N-1$ cells remain in which $t_1$ and $t_2$ have exchanged roles, so $R_N=(-t_1t_2)^{N-1}[U_{N-1}-(t_1/t_2)U_{N-2}]$.

For large $N$, $U_N\to e^{(N+1)\kappa}/(2\sinh\kappa)$. Then $D_N/(-t_1t_2)^N\to B\,e^{N\kappa}/(2\sinh\kappa)$, with $B$ given below, and equation (7) gives the law (1) with $\beta=2\kappa$ and

$$A=\frac{4\Gamma^2\sinh^2\kappa}{t_2^2\,|B|^2},\quad B=e^\kappa-\frac{t_2}{t_1}-\frac{i\Gamma E}{t_1t_2}+\frac{\Gamma^2}{4t_1t_2}\left(1-\frac{t_1}{t_2}e^{-\kappa}\right). \tag{9}$$

$B$ does not vanish in the gap. For $E\ne0$ its imaginary part is nonzero; at $E=0$, where $e^\kappa=t_1/t_2$, it is real and positive. The neglected terms are smaller by a factor of order $e^{-2\kappa N}$.

Differentiating equation (8) gives $2t_1t_2\sinh\kappa\,\kappa'=-2E$, and therefore

$$\beta'(E)=-\frac{2E}{t_1t_2\sinh\kappa}. \tag{10}$$

The slope is positive below the gap centre, zero at it and negative above. Near a band edge $\sinh\kappa\to0$ and the formula diverges. There equation (2) no longer applies. At a small distance $\delta$ from the edge, equation (8) gives $\kappa^2\approx2|E|\delta/(t_1t_2)$, and equation (10) gives $|\beta'|\approx\kappa/\delta$. The exponential law needs $\kappa N\gg1$, which makes $N|\beta'|k_BT\gg k_BT/\delta$. Within about $k_BT$ of the edge, a short chain therefore violates the exponential law, and a chain long enough to obey it has a transmission that changes strongly within $k_BT$, so that the expansion in temperature fails. Farther from the edge, equation (2) can hold only for chains short enough that carriers thermally excited to the band do not matter.

### Numbers

Take the round parameters $t_1=3$ eV, $t_2=1.5$ eV, $\Gamma=0.5$ eV and $T=300$ K, with $E_F=-0.75$ eV. The band edges facing the gap are at $\mp1.5$ eV. Equation (8) gives

$$\cosh\kappa=\frac{9+2.25-0.5625}{9}=1.1875,$$

so $\kappa=0.603$ and $\beta=1.206$ per unit. With $\sinh\kappa=\sqrt{1.1875^2-1}=0.640$, equation (10) gives $\beta'=1.5/(4.5\times0.640)=0.52$ eV$^{-1}$ per unit. Since $c_T=7.33\ \mu$V/K per eV$^{-1}$, the slope is $7.329\times0.5205=3.815\ \mu$V/K per unit. From $A'/A=0.255$ eV$^{-1}$ the intercept is $S_c=-1.87\ \mu$V/K. It is negative although the tunnelling is of the hole type.

The full thermal integral (4) and the straight line (2) compare as follows, in $\mu$V/K:

| $N$ | integral | line |
|---|---|---|
| 2 | 5.99 | 5.76 |
| 4 | 13.61 | 13.39 |
| 6 | 21.55 | 21.02 |
| 8 | 29.70 | 28.65 |
| 10 | 38.08 | 36.28 |

At $N=10$ the integral lies 5% above the line. Equation (6) accounts for the upward bend. For long chains $\varphi'^2\approx\beta'^2N^2$ and $\varphi''\approx-\beta''N$. Differentiating equation (10) gives

$$\beta''=-\frac{2}{t_1t_2\sinh\kappa}-\frac{2E^2\cosh\kappa}{(t_1t_2)^2\sinh^3\kappa}<0,$$

so both terms are positive and grow with $N$, while $\varphi'''/\varphi'$ tends to a constant. For $N=6$ the formula gives a correction of 2.4% at 300 K, against 2.5% from the integral; at 100 K both give 0.27%. Linearity thus requires $N|\beta'|k_BT\ll1$ and $N|\beta''|(k_BT)^2\ll1$. These conditions are not sufficient: carriers thermally excited to the band edge, which the expansion leaves out, set a further limit on the length, discussed under the long-chain limit below.

## Second derivation: from a sum over levels

The following symbols and results are carried over. The transmission through $N$ repeat units is $\tau_N=e^{\varphi}$, and $\beta$ is its decay constant per unit. The thermopower is $S=(\mu_h-\mu_c)/[e(T_h-T_c)]$ at zero current, and $c_T=\pi^2k_B^2T/(3e)$, equal to $7.33\ \mu$V/K per eV$^{-1}$ at 300 K. The second moment of $-f'$ is $m_2=\pi^2(k_BT)^2/3$. The chain has hoppings $t_1>t_2$, zero site energies and end self-energies $-i\Gamma/2$; its corner Green function is the product of all hoppings divided by the determinant $D_N$, and $\tau_N=\Gamma^2|G_{1,2N}|^2$. In the gap, $\cosh\kappa=(t_1^2+t_2^2-E^2)/(2t_1t_2)$. The result to be reached again is $S_N=S_c+N c_T\beta'(E_F)$ with $\beta'=-2E/(t_1t_2\sinh\kappa)$. This time neither linear response nor the exponential law is used.

### Balancing the flows at a finite temperature difference

Let $\bar\mu=(\mu_h+\mu_c)/2$ be the Fermi energy $E_F$. Suppose that over the few $k_BT$ that matter the transmission is nearly a straight line,

$$\tau_N(E)\approx\tau_N(\bar\mu)\,[1+\varphi'(\bar\mu)(E-\bar\mu)]. \tag{11}$$

Two integrals of $f_h-f_c$ are then needed. Let $\theta$ be the step function that is 1 below $\bar\mu$ and 0 above. For a polynomial $g$, integration by parts gives

$$\int g'(E)\,[f(E)-\theta(E)]\,dE=\int g(E)\,(-f')\,dE-g(\bar\mu).$$

The choice $g=E-\bar\mu$ gives $\mu-\bar\mu$. The choice $g=(E-\bar\mu)^2/2$ gives $[m_2+(\mu-\bar\mu)^2]/2$, because the mean of $E$ under $-f'$ is $\mu$ and its variance is $m_2$. Subtract the cold result from the hot one. The step function cancels, and so do the squares, since $\mu_h$ and $\mu_c$ are equally far from $\bar\mu$. What remains is

$$\int(f_h-f_c)\,dE=\mu_h-\mu_c,\qquad \int(E-\bar\mu)(f_h-f_c)\,dE=\frac{\pi^2k_B^2}{6}(T_h^2-T_c^2).$$

The first integral is the flow driven by the potential difference. The second describes the heat: the hot side has extra electrons above $\bar\mu$ and extra empty states below it, and these contribute opposite flows. The flows cancel if both energies transmit equally well, and otherwise a net flow proportional to $\varphi'$ is left. Zero total flow requires

$$\mu_h-\mu_c=-\varphi'\,\frac{\pi^2k_B^2}{6}(T_h^2-T_c^2)=-\varphi'\,\frac{\pi^2k_B^2}{3}\,\bar T\,(T_h-T_c),$$

where $\bar T=(T_h+T_c)/2$. Division by $e(T_h-T_c)$ gives

$$S=-c_{\bar T}\,\varphi'(E_F). \tag{12}$$

This is the leading thermopower again, now with the mean temperature in it. Within the straight-line form (11), the temperature difference need not be small.

The exponential law has given a thermopower linear in length, and balancing the flows at a finite temperature difference has given the leading thermopower again, without that law or linear response. It remains to write this thermopower as a sum over the levels of the chain and to show that the sum grows with length at the same slope.
